# Why your warm gauge and your cold bulb disagree

Dear colleague,

Your hydrogen vapour-pressure thermometer sits on the cold stage of the cryopump that serves a wafer-processing chamber. A capillary joins its bulb to a gauge at room temperature. With no net flow in the capillary, the two ends still have different pressures. I derive the difference in two limits: no collisions between molecules, and collisions so frequent that the gas is a fluid with slip at the wall.

## Conventions

Index 1 marks the cold bulb and index 2 the warm gauge. The capillary is a straight circular tube of radius $a$, and $x$ runs along it from cold to warm. The gas is ideal and classical, with molecular mass $m$, number density $n$, mass density $\rho=nm$, viscosity $\mu$ and pressure $p=nkT$, where $k$ is Boltzmann's constant. The molecules are treated as structureless. I write $s=\sqrt{kT/m}$, and define the mean free path and the Knudsen number by

$$\lambda=\frac{\mu}{p}\sqrt{\frac{\pi kT}{2m}},\qquad \mathrm{Kn}=\frac{\lambda}{a}.$$

## The molecular limit

**Premises.** Molecules do not collide with each other in the opening or tube, which is the limit $\mathrm{Kn}\to\infty$. Each end volume holds a gas at rest in equilibrium. The tube wall re-emits every molecule diffusely, by the cosine law, and neither absorbs nor releases gas on balance.

The number of molecules striking unit area per unit time is

$$\nu=n\int_0^\infty \frac{w\,e^{-w^2/2s^2}}{\sqrt{2\pi}\,s}\,dw=\frac{ns}{\sqrt{2\pi}}=\frac{p}{\sqrt{2\pi mkT}}.$$

**Orifice.** In a thin wall, the net flow per unit area is $\nu_1-\nu_2$. It vanishes when $p_1/\sqrt{T_1}=p_2/\sqrt{T_2}$.

**Diffuse tube.** A molecule flies straight between wall encounters, and the cosine law gives its new direction independently of its speed. The chance $W_{12}$ that a molecule entering at end 1 leaves at end 2 is therefore set by geometry, whatever the wall temperatures. The same holds for $W_{21}$. With cross-section $A$, the net flow is

$$\dot N=A\,(W_{12}\nu_1-W_{21}\nu_2).$$

To relate the two chances, set $\nu_1=\nu_2=\nu$ and try a wall that also emits $\nu$ per unit area everywhere. Every line of flight then starts on a surface emitting $\nu\cos\theta/\pi$ per unit area and solid angle, with $\theta$ measured from the surface normal. Molecules thus arrive at any point in the tube with equal intensity from all directions. Each wall element receives

$$\int_0^{\pi/2}\frac{\nu\cos\theta}{\pi}\,2\pi\sin\theta\,d\theta=\nu,$$

which is what it emits, so the trial satisfies the wall balance. This solution is unique, because in a tube of finite length every molecule eventually leaves with probability one. The equal intensities cancel across any cross-section, so $\dot N=0$ and $W_{12}=W_{21}=W$. Hence $\dot N=AW(\nu_1-\nu_2)$ with $W>0$. Zero flow again requires $\nu_1=\nu_2$:

$$\boxed{\frac{p_1}{p_2}=\sqrt{\frac{T_1}{T_2}}}\qquad(\mathrm{Kn}\to\infty).$$

## The slip limit: gas creeps along a wall

Now let $\mathrm{Kn}\ll1$. I first need the gas velocity at a wall whose temperature varies along its surface.

**Premises, following Maxwell.** The wall is at rest and locally flat, and $y$ points from it into the gas. The gas moves along $x$ with a velocity $u$ small compared with $s$. Molecules approaching the wall have the same velocity distribution as in the nearby bulk gas. A fraction $\alpha>0$ is re-emitted diffusely, and the rest is reflected specularly. Gradients enter to first order, so thermal stresses are dropped.

Let $\mathbf c$ be the molecular velocity relative to the gas, and $\boldsymbol\xi=\mathbf c/s$. I take the bulk distribution in the first Chapman–Enskog approximation, with one Sonine term for the heat flux:

$$f=f_0\left[1-\frac{\mu}{p}\frac{du}{dy}\,\xi_x\xi_y+\frac{q}{ps}\,\xi_x\left(\frac{\xi^2}{5}-1\right)\right],\qquad f_0=\frac{n\,e^{-\xi^2/2}}{(2\pi)^{3/2}s^3}.$$

Here $q$ is the heat flux along $x$. For structureless molecules the same approximation gives

$$q=-\frac{15}{4}\frac{k}{m}\,\mu\,\frac{dT}{dx}.$$

The tangential momentum brought to unit wall area per unit time is

$$M=\int_{c_y<0}m(u+c_x)\,|c_y|\,f\,d^3c.$$

It has three parts.

1. The drift carries $mu\,\nu=\rho us/\sqrt{2\pi}$.
2. The shear term carries half of the full viscous momentum flux, $\tfrac12\mu\,du/dy$, since $\xi_x^2\xi_y^2$ has mean 1 and half of the molecules approach.
3. The heat-flux term needs a half-space average. Over $\xi_y<0$, the Gaussian averages of $|\xi_y|$ and $|\xi_y|^3$ are $1/\sqrt{2\pi}$ and $2/\sqrt{2\pi}$. Over the full range, those of $\xi_x^2$ and $\xi_x^4$ are 1 and 3. Therefore

$$\left\langle \xi_x^2|\xi_y|\left(\frac{\xi^2}{5}-1\right)\right\rangle_{\xi_y<0}=\frac{1}{\sqrt{2\pi}}\left(\frac{3+1+2}{5}-1\right)=\frac{1}{5\sqrt{2\pi}},$$

and this part carries $q/(5\sqrt{2\pi}\,s)$.

Specular molecules keep their tangential momentum, while diffuse ones leave with none on average. The wall thus receives $\alpha M$. In steady flow this equals the viscous momentum flux $\mu\,du/dy$ arriving from the bulk, if the pressure force on the thin layer next to the wall is dropped:

$$\alpha\left[\frac{\rho us}{\sqrt{2\pi}}+\frac{\mu}{2}\frac{du}{dy}+\frac{q}{5\sqrt{2\pi}\,s}\right]=\mu\frac{du}{dy}.$$

Solving for $u$, with $\rho s^2=p$ and the expression for $q$, gives

$$u_{\rm wall}=\zeta\,\frac{du}{dy}+\sigma_T\,\frac{\mu}{\rho T}\frac{dT}{dx},\qquad \zeta=\frac{2-\alpha}{\alpha}\,\lambda,\qquad \sigma_T=\frac{15}{4}\cdot\frac15=\frac34.$$

The second term is thermal creep. It points from cold to warm, and in this theory $\sigma_T$ does not depend on $\alpha$.

## Creep against Poiseuille backflow

**Premises.** The flow is slow enough to drop inertia. Pressure and temperature are uniform across each section and vary gently along the tube.

The force balance on a gas cylinder of radius $r$ is

$$\pi r^2\frac{dp}{dx}=2\pi r\,\mu\frac{du}{dr},\qquad\text{so}\qquad \frac{du}{dr}=\frac{r}{2\mu}\frac{dp}{dx}.$$

At the wall $y=a-r$, hence $du/dy=-(a/2\mu)\,dp/dx$. Integrating inward from the wall velocity,

$$u(r)=-\frac{a^2-r^2}{4\mu}\frac{dp}{dx}-\frac{\zeta a}{2\mu}\frac{dp}{dx}+\sigma_T\frac{\mu}{\rho T}\frac{dT}{dx}.$$

The section average is

$$\bar u=\frac{2}{a^2}\int_0^a u\,r\,dr=-\frac{a^2}{8\mu}\left(1+\frac{4\zeta}{a}\right)\frac{dp}{dx}+\sigma_T\frac{\mu}{\rho T}\frac{dT}{dx}.$$

The density is uniform across the section, so zero net mass flow means $\bar u=0$. With $\rho T=pm/k$,

$$\left(1+\frac{4\zeta}{a}\right)p\,\frac{dp}{dx}=\frac{8\sigma_T\mu^2}{a^2}\,\frac{k}{m}\,\frac{dT}{dx}.$$

For $4\zeta/a\ll1$ the bracket becomes 1, and the leading slip-regime law is

$$\boxed{p\,dp=\frac{8\sigma_T\mu^2}{a^2}\,\frac{k}{m}\,dT,\qquad \sigma_T=\frac34}\qquad(\mathrm{Kn}\ll1).$$

In terms of the Knudsen number this reads

$$\frac{d\ln p}{d\ln T}=\frac{12}{\pi}\,\mathrm{Kn}^2.$$

The molecular result corresponds to the value $1/2$ for the same logarithmic slope. The slip-regime effect therefore fades as $1/p^2$ at fixed temperature and radius.

To integrate along the capillary, take the model viscosity $\mu=\mu_2(T/T_2)^\omega$, with $\omega>0$. Then

$$p_2^2-p_1^2=\frac{12k}{ma^2}\int_{T_1}^{T_2}\mu^2\,dT=\frac{12\,kT_2\,\mu_2^2}{(2\omega+1)\,ma^2}\left[1-\left(\frac{T_1}{T_2}\right)^{2\omega+1}\right].$$

## Your capillary, in both limits

Consider a model gas of structureless molecules with the hydrogen mass 2.016 amu. The capillary has radius 1 mm, the gauge is at 300 K, and the wall is assumed fully diffuse, $\alpha=1$. I assume $\mu_2=$ 9 × 10⁻⁶ Pa s and $\omega=$ 0.7. The gauge readings below are made up for the exercise.

**Stage at 11 K, gauge reading 750 Pa.** At the warm end $\mathrm{Kn}=$ 0.0167, and at the cold end it is 3.2 × 10⁻⁴. The correction $4\zeta/a$ is 0.067 at the warm end, below one tenth, so I use the slip law. It gives

$$p_2^2-p_1^2=\frac{12\,kT_2\,\mu_2^2}{(2\omega+1)\,ma^2}\left[1-\left(\frac{T_1}{T_2}\right)^{2\omega+1}\right],$$

which is 501 Pa². The bulb pressure lies below the reading by 0.334 Pa, or 0.045 percent of the reading.

**Stage at 5 K, gauge reading 0.02 Pa.** Now $\mathrm{Kn}$ is 627 at the warm end and 36 at the cold end, both above 10, so I use the molecular limit. The bulb pressure is

$$p_1=p_2\sqrt{T_1/T_2},$$

which is 0.00258 Pa. The gauge reads 7.75 times the bulb pressure.

In this model, then, the first reading needs a correction of less than one percent before you convert it to a temperature. The second must first be multiplied by $\sqrt{T_1/T_2}$. Since $T_1$ is what you seek, solve that relation together with your vapour-pressure curve $p_1(T_1)$.